\section*{Edge direct tunnelling and the crossover gate length}

\subsection*{Premises and conventions}

The gate current of an n-channel MOSFET with an n$^+$ gate is split into a channel part, proportional to length, and an edge part from the gate overlaps. The derivation uses these premises.

\begin{enumerate}
\item \textbf{Geometry.} Source and drain extensions each reach a distance $L_{ov}$ under the gate. The channel between them has length $L$, so the gate length is $L_G=L+2L_{ov}$. The width is $W$ and the oxide thickness $t$. The oxide voltage is uniform within each of the three strips; transition regions at the junctions are neglected.
\item \textbf{Bias.} Source and body are at zero potential, the drain is at $V_d\ge 0$, and $V_{fb}<V_g\le 0$, where $V_{fb}<0$ is the flat-band voltage of the gate over the p-type body.
\item \textbf{Materials.} Gate, extensions and body are the same semiconductor. Oxide and interfaces carry no charge. Band bending inside the gate is neglected. Gate and extensions have the same density $N_e$ of ionised donors, chosen so that the Fermi level lies at the conduction-band edge.
\item \textbf{Depletion.} The extension surfaces under bias and the channel surface are described by the depletion approximation. Electrons in the channel obey Boltzmann statistics and their charge is neglected.
\item \textbf{Tunnelling.} Conduction-band electrons tunnel elastically and conserve transverse momentum. The semiconductor has one isotropic valley of mass $m$. The transmission $D$ depends on the energy of motion normal to the oxide and follows the WKB exponent with oxide mass $m_{ox}$.
\item \textbf{Weak leakage.} Gate leakage does not disturb the continuity of the drain current along the channel. Each extension is in equilibrium with its terminal.
\end{enumerate}

Here $q>0$ is the elementary charge. A current density $J$ is positive when electrons pass from gate to semiconductor, so conventional current then leaves the device through the gate terminal. $I_G$ has the same sign convention.

\subsection*{Sum over the strips}

The strips conduct in parallel. With densities $J_s$ and $J_d$ in the source and drain overlaps and the length-averaged density $J_{ch}$ in the channel,
\begin{equation}
\frac{I_G}{W}=J_{ch}L+L_{ov}\,(J_s+J_d).
\label{sum}
\end{equation}
The task is to find the three densities.

\subsection*{Oxide field over an extension}

Equal doping places the Fermi level at the same distance from the band edge in gate and extension. Their flat-band voltage is therefore $V_{fb,ov}=0$. Let $v=V_{ext}-V_g\ge 0$ be the extension voltage relative to the gate. The positive extension side is depleted to a depth $w$. Integrating Poisson's equation twice gives the semiconductor drop $\varphi_e=qN_ew^2/(2\varepsilon_s)$. Gauss's law gives the oxide drop $qN_ew/C_{ox}$, with $C_{ox}=\varepsilon_{ox}/t$. Eliminating $w$,
\begin{equation}
v=\varphi_e+\gamma_e\sqrt{\varphi_e},\qquad
\gamma_e=\frac{\sqrt{2q\varepsilon_sN_e}}{C_{ox}} .
\end{equation}
This is quadratic in $\sqrt{\varphi_e}$. Its non-negative root yields
\begin{equation}
\sqrt{\varphi_e}=\frac{\sqrt{\gamma_e^2+4v}-\gamma_e}{2},\qquad
U_e=q\gamma_e\sqrt{\varphi_e},
\label{ext}
\end{equation}
where $U_e$ is the oxide drop as an energy.

Now put the zero of electron energy at the gate band edge. The edge deep in the extension lies at $-qv$. Depletion raises it by $q\varphi_e$ towards the surface, where it lies at $-q(v-\varphi_e)=-U_e$. For $v>0$ an electron at the gate band edge thus meets propagating states across the oxide: the field accelerates it into the extension.

\subsection*{Oxide field over the channel}

The body has acceptor density $N_b$. The same two integrations, with surface potential $\psi_s$, give
\begin{equation}
V_g-V_{fb}=\psi_s+\gamma_b\sqrt{\psi_s},\qquad
\gamma_b=\frac{\sqrt{2q\varepsilon_sN_b}}{C_{ox}},
\end{equation}
\begin{equation}
\sqrt{\psi_s}=\frac{\sqrt{\gamma_b^2+4(V_g-V_{fb})}-\gamma_b}{2},\qquad
U_c=q\gamma_b\sqrt{\psi_s}.
\label{chan}
\end{equation}
At flat band the edges of gate and body are aligned. Raising the gate potential by $V_g-V_{fb}$ lowers the gate edge by $q(V_g-V_{fb})$ relative to the deep body edge, while the surface edge falls by $q\psi_s$. The surface edge therefore lies at
\begin{equation}
q(V_g-V_{fb}-\psi_s)=+U_c>0
\end{equation}
relative to the gate edge. The field over the channel retards gate electrons. An electron must have normal energy of at least $U_c$ to find a propagating state there. For $V_{fb}<V_g<0$ both overlaps have an accelerating field and the channel a retarding one.

\subsection*{Transmission}

Both cases reduce to one barrier. Let $\varepsilon$ be the normal energy above the \emph{higher} of the two facing band edges, and $U$ the magnitude of the oxide drop. The oxide band edge lies $\Phi$ above each facing edge. Starting from the side of the higher edge, the barrier seen by the electron falls linearly from $\Phi-\varepsilon$ to $\Phi-\varepsilon-U$. For $\varepsilon+U<\Phi$ the WKB transmission is $D=e^{-B}$ with
\begin{equation}
\begin{aligned}
B(U,\varepsilon)&=\frac{2t\sqrt{2m_{ox}}}{\hbar}\int_0^1\!\sqrt{\Phi-\varepsilon-Uy}\;dy\\
&=\frac{4t\sqrt{2m_{ox}}}{3\hbar U}\left[(\Phi-\varepsilon)^{3/2}-(\Phi-\varepsilon-U)^{3/2}\right].
\end{aligned}
\label{wkb}
\end{equation}
The integrand falls with $\varepsilon$ and with $U$, so $D$ rises with both. In the closed forms below $D(U,\varepsilon)$ is replaced by its band-edge value $D(U)\equiv D(U,0)$. The illustration evaluates the effect of this replacement.

\subsection*{Supply of electrons}

The one-way current density from a side with Fermi energy $E_F$ is
\begin{equation}
J_{\to}=q\int\frac{2\,d^3k}{(2\pi)^3}\,v_x\,D\,f .
\end{equation}
Use $v_x\,dk_x=dE/\hbar$ for the normal motion and $d^2k_\perp=(2\pi m/\hbar^2)\,dE_\perp$ for the transverse motion. The integral of the Fermi function over $E_\perp$ gives a logarithm:
\begin{equation}
J_{\to}=\frac{qm\,kT}{2\pi^2\hbar^3}\int D\,
\ln\!\left(1+e^{(E_F-E)/kT}\right)dE .
\label{supply}
\end{equation}
The reverse flux has the same form, with the same $D$ and the Fermi energy of the other side. Define
\begin{equation}
J_0=\frac{qm(kT)^2}{2\pi^2\hbar^3}.
\end{equation}

\subsection*{Current density in an overlap}

The gate edge is the higher edge and coincides with the gate Fermi level. The extension Fermi level lies $qv$ lower. With $z=\varepsilon/kT$,
\begin{equation}
J_{ov}(v)=J_0D(U_e)\int_0^\infty\!\left[\ln(1+e^{-z})-\ln(1+e^{-z-qv/kT})\right]dz .
\end{equation}
Expanding each logarithm in powers of its exponential and integrating term by term,
\begin{equation}
J_{ov}(v)=J_0D(U_e)\left[\frac{\pi^2}{12}+\mathrm{Li}_2\!\left(-e^{-qv/kT}\right)\right],
\quad \mathrm{Li}_2(y)=\sum_{n=1}^{\infty}\frac{y^n}{n^2}.
\label{jov}
\end{equation}
Since $\mathrm{Li}_2(-1)=-\pi^2/12$, the current vanishes at $v=0$, as equilibrium requires. The two overlaps carry
\begin{equation}
J_s=J_{ov}(-V_g),\qquad J_d=J_{ov}(V_d-V_g).
\end{equation}

\subsection*{Current density in the channel}

Here the surface edge at $U_c$ is the higher edge. Let $V(x)$ be the electron quasi-Fermi potential in the channel, with $V(0)=0$ and $V(L)=V_d$. The channel quasi-Fermi level lies $q(V-V_g)$ below the gate Fermi level. For $e^{-U_c/kT}\ll1$ the logarithms in \eqref{supply} reduce to their arguments' exponentials, and the local net density is
\begin{equation}
J(x)=J_0D(U_c)\,e^{-U_c/kT}\left[1-e^{qV_g/kT}e^{-qV(x)/kT}\right].
\label{local}
\end{equation}

Since the electron charge is neglected, $\psi_s$ does not depend on $x$, and the electron sheet density varies as $e^{-qV/kT}$. For constant mobility, continuity of the drain current means that $e^{-qV/kT}\,dV/dx$ is constant. Integration with the two end values gives
\begin{equation}
e^{-qV(x)/kT}=1-\frac{x}{L}\left(1-e^{-qV_d/kT}\right).
\end{equation}
The average of this linear function is $(1+e^{-qV_d/kT})/2$. Hence
\begin{equation}
J_{ch}=J_0D(U_c)\,e^{-U_c/kT}
\left[1-\frac{e^{qV_g/kT}}{2}\left(1+e^{-qV_d/kT}\right)\right].
\label{jch}
\end{equation}
$J_{ch}$ is independent of $L$, so \eqref{sum} is a straight line in $L$ at fixed bias.

\subsection*{Crossover length}

For $J_{ch}>0$, the edge part of \eqref{sum} exceeds the channel part when $L<L_\times$, where
\begin{equation}
L_\times=L_{ov}\,\frac{J_s+J_d}{J_{ch}},\qquad
\frac{I_{edge}}{I_G}=\frac{1}{1+L/L_\times}.
\label{cross}
\end{equation}
The corresponding gate length is $L_{G\times}=L_\times+2L_{ov}$. In a plot of $I_G/W$ against $L$, the slope is $J_{ch}$ and the intercept at $L=0$ is the edge current $L_{ov}(J_s+J_d)$. If the abscissa is $L_G$, the edge current is read at $L_G=2L_{ov}$.

Two bias cases follow.
\begin{itemize}
\item \textbf{Source and drain grounded, $V_g<0$.} Both overlaps contribute equally, and $L_\times=2L_{ov}J_{ov}(-V_g)/J_{ch}$.
\item \textbf{Off state, $V_g=0$, $V_d>0$.} The source overlap is in equilibrium with the gate, so $J_s=0$. The drain overlap alone supplies the edge current, and $L_\times=L_{ov}J_{ov}(V_d)/J_{ch}$.
\end{itemize}
In the off state with $e^{-qV_d/kT}\ll1$, the bracket in \eqref{jov} tends to $\pi^2/12$ and that in \eqref{jch} to $1/2$. Therefore
\begin{equation}
L_\times=\frac{\pi^2}{6}\,L_{ov}\,\frac{D(U_e)}{D(U_c)}\,e^{U_c/kT}.
\label{final}
\end{equation}
The supply prefactor $J_0$ has cancelled. The exponential is the cost of lifting a gate electron to the channel band edge. When $U_e>U_c$, the transmission ratio exceeds 1 and raises $L_\times$ further.

\subsection*{Numerical illustration}

Consider a model off-state nMOSFET at $V_g=0$ and $V_d=$ 1.2 V, with an oxide of 1.5 nm, at 300 K. The assumed parameters are:
\begin{itemize}
\item overlap $L_{ov}=$ 15 nm and channel length $L=$ 50 nm;
\item body doping $N_b=$ 3 × 10¹⁸ cm$^{-3}$ and $V_{fb}=$ −1.05 V;
\item relative permittivities 3.9 (oxide) and 11.7 (semiconductor);
\item barrier $\Phi=$ 3.1 eV, oxide mass ratio $m_{ox}/m_0=$ 0.4 and semiconductor mass ratio $m/m_0=$ 1, with $m_0$ the free-electron mass.
\end{itemize}

\textbf{Extension doping.} With the Fermi level at the band edge, integrating the parabolic density of states times the Fermi function gives
\begin{equation}
N_e=2\left(\frac{mkT}{2\pi\hbar^2}\right)^{3/2}\left(1-\frac{1}{\sqrt2}\right)\zeta\!\left(\tfrac32\right),
\end{equation}
with $\zeta$ the Riemann zeta function. Its value is 1.92 × 10¹⁹ cm$^{-3}$.

\textbf{Oxide drops.} At the drain overlap $v=V_d$. Equation \eqref{ext} gives $\varphi_e=$ 0.458 V and $U_e=$ 0.742 eV, accelerating. In the channel, \eqref{chan} gives $\psi_s=$ 0.690 V and $U_c=$ 0.360 eV, retarding. The factor $e^{-U_c/kT}$ is 8.94 × 10⁻⁷, which satisfies the Boltzmann premise.

\textbf{Tunnelling.} The exponents from \eqref{wkb} at $\varepsilon=0$ are $B(U_e)=$ 16.0 and $B(U_c)=$ 16.6. The current densities are $J_d=$ 0.957 A\,cm$^{-2}$ and $J_{ch}=$ 2.96 × 10⁻⁷ A\,cm$^{-2}$.

\textbf{Currents.} The edge current per width is $L_{ov}J_d=$ 1.43 × 10⁻⁴ A\,m$^{-1}$. The channel contributes $LJ_{ch}=$ 1.48 × 10⁻¹⁰ A\,m$^{-1}$, a fraction 1.03 × 10⁻⁶ of the total.

\textbf{Crossover.} Equation \eqref{cross} gives $L_\times=$ 4.84 cm. The assumed channel is far shorter, so the model's off-state gate current is edge current. Restoring the energy dependence of $D$ in both supply integrals multiplies $J_d$ by 1.09 and $J_{ch}$ by 1.08. These increases nearly cancel in the ratio: $L_\times$ is multiplied by 1.011.